**Mean floating potential under a sinusoidal sheath voltage**

The program tests that a sheath voltage of amplitude V lowers a floating surface's mean potential, relative to the sheath edge, by Te ln I0(V/Te), where Te is the electron temperature in volts and I0 is the modified Bessel function. It asserts the retarded electron flux against a velocity integral, and the shift against numerical solutions of the cycle-averaged charge balance at six amplitudes. It also follows the charging of an oxide in time until it is periodic, with a steady and with a modulated ion current, and asserts that both means agree with the formula within 1 mV. Further assertions cover the small- and large-amplitude limits and the failure of the formula once the surface attracts electrons strongly at the crest. For argon with Te = 3 V and V = 30 V, the output shows a lowering of 23.83 V, from −14.04 V to −37.87 V. The largest neglected effects sized there are a 10% second harmonic, which changes the lowering by −2.3 to +2.5 V, and a depleted electron tail, which adds 1.3 V.

## Check in Python

```python
"""
Result under test: a floating surface whose potential relative to the sheath
edge is mean + V sin(wt) has its mean potential lowered by Te ln I0(V/Te).

Te: electron temperature in volts; V: sheath voltage amplitude in volts;
I0: modified Bessel function; barrier: minus the surface potential, in volts.
log_flux_ratio: ln(unretarded electron flux / mean ion flux).
Electrons are Maxwellian, the mean ion flux is fixed, and no dc current flows.
Fluxes and current densities are per unit area of a planar surface.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e

# Rough typical values for an argon processing plasma and an oxidized wafer
Te = 3.0
V = 30.0
edge_density = 6.0e15          # m^-3
frequency = 13.56e6            # Hz
oxide_thickness = 1.0e-6       # m
oxide_permittivity = 3.9       # relative
ion_mass = 39.948 * const.atomic_mass - const.m_e

q, m_e, eps0 = const.e, const.m_e, const.epsilon_0
period = 1.0 / frequency
omega = 2.0 * math.pi * frequency
bohm_speed = math.sqrt(q * Te / ion_mass)
mean_speed = math.sqrt(8.0 * q * Te / (math.pi * m_e))
ion_current = q * edge_density * bohm_speed
electron_saturation = q * edge_density * mean_speed / 4.0
log_flux_ratio = math.log(electron_saturation / ion_current)
capacitance = oxide_permittivity * eps0 / oxide_thickness


def predicted_shift(amplitude):
    """Te ln I0(V/Te), written with the scaled Bessel function."""
    x = amplitude / Te
    return Te * (x + math.log(i0e(x)))


# Retarded electron flux from the one-dimensional Maxwellian velocity integral
thermal_speed = math.sqrt(q * Te / m_e)
for barrier in (0.0, 5.0, 14.0):
    slowest = math.sqrt(2.0 * barrier / Te)
    integral = quad(lambda u: u * math.exp(-u * u / 2) / math.sqrt(2 * math.pi),
                    slowest, slowest + 12.0, epsabs=1e-14)[0]
    law = mean_speed / 4.0 * math.exp(-barrier / Te)
    assert abs(thermal_speed * integral / law - 1.0) < 1e-7

assert abs(log_flux_ratio
           - 0.5 * math.log(ion_mass / (2 * math.pi * m_e))) < 1e-10

# Averages of even powers of the sine, and the series they generate
for k in range(1, 7):
    average = quad(lambda t: math.sin(t) ** (2 * k), 0, 2 * math.pi)[0]
    average /= 2 * math.pi
    assert abs(average - math.factorial(2 * k)
               / (4**k * math.factorial(k) ** 2)) < 1e-9

samples = 20000
theta = 2 * math.pi * (np.arange(samples) + 0.5) / samples
sine = np.sin(theta)
x_example = V / Te
series = sum((x_example / 2) ** (2 * k) / math.factorial(k) ** 2
             for k in range(60))
direct_average = float(np.mean(np.exp(x_example * sine)))
assert abs(series / direct_average - 1.0) < 1e-10


def maxwell_flux(barrier):
    """Collected fraction; an attracting surface collects the full flux."""
    return np.exp(-np.maximum(barrier, 0.0) / Te)


def solve_mean(waveform, flux):
    """Mean potential at which electron and ion charge per cycle cancel."""
    target = ion_current / electron_saturation

    def imbalance(mean_potential):
        return float(np.mean(flux(-(mean_potential + waveform)))) / target - 1

    lowest = -(float(np.max(waveform)) + 20.0 * Te)
    return brentq(imbalance, lowest, 0.0, xtol=1e-11)


dc_floating = solve_mean(0.0 * sine, maxwell_flux)
assert abs(dc_floating + Te * log_flux_ratio) < 1e-8
for amplitude in (0.5, 3.0, 10.0, 30.0, 100.0, 1000.0):
    solved_shift = dc_floating - solve_mean(amplitude * sine, maxwell_flux)
    assert abs(solved_shift - predicted_shift(amplitude)) < 1e-6

# Formal limit of the model, well above the voltage this oxide could hold:
# up to it the surface repels electrons during the whole cycle
x_limit = brentq(lambda x: -math.log(i0e(x)) - log_flux_ratio, 1.0, 1e5)
x_limit_estimate = ion_mass / (4 * math.pi**2 * m_e)
assert abs(x_limit / x_limit_estimate - 1) < 1e-3
below = 0.9 * x_limit * Te
above = 4.0 * x_limit * Te
error_below = (predicted_shift(below)
               - (dc_floating - solve_mean(below * sine, maxwell_flux)))
error_above = (predicted_shift(above)
               - (dc_floating - solve_mean(above * sine, maxwell_flux)))
assert abs(error_below) < 1e-5
assert error_above > 0.1 * Te

# Small and large amplitude limits: errors must follow the next series term
x_small = 0.2
small_error = x_small**2 / 4 - predicted_shift(x_small * Te) / Te
assert abs(small_error / (x_small**4 / 64) - 1) < 0.05
x_large = 100.0
large_error = (predicted_shift(x_large * Te) / Te
               - (x_large - 0.5 * math.log(2 * math.pi * x_large)))
assert abs(large_error * 8 * x_large - 1) < 0.05


def charge_oxide(ion_modulation):
    """Follow the oxide voltage from the dc floating value to periodicity."""
    steps = 64
    h = period / steps
    phase = [math.pi * k / steps for k in range(2 * steps + 1)]
    electron = [electron_saturation * math.exp(V * math.sin(p) / Te)
                / capacitance for p in phase]
    ion = [ion_current * (1 + ion_modulation * math.sin(p))
           / capacitance for p in phase]
    relaxation = capacitance * Te / ion_current
    cycles = int(12 * relaxation / period) + 1
    exp = math.exp
    u = dc_floating
    history = []
    for cycle in range(cycles):
        history = []
        for j in range(0, 2 * steps, 2):
            k1 = ion[j] - electron[j] * exp(u / Te)
            k2 = ion[j+1] - electron[j+1] * exp((u + h * k1 / 2) / Te)
            k3 = ion[j+1] - electron[j+1] * exp((u + h * k2 / 2) / Te)
            k4 = ion[j+2] - electron[j+2] * exp((u + h * k3) / Te)
            u += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
            history.append(u)
    return sum(history) / steps, max(history) - min(history), cycles


shift = predicted_shift(V)
mean_potential = -Te * log_flux_ratio - shift
charged_mean, ripple, cycles = charge_oxide(0.0)
modulated_mean, modulated_ripple, _ = charge_oxide(0.2)
# Tolerance covers the finite settling time and the few-millivolt ripple
assert abs(charged_mean - mean_potential) < 1e-3
assert abs(modulated_mean - mean_potential) < 1e-3

# Shortest part of the cycle that delivers 90 percent of the electrons
ordered = np.sort(np.exp(x_example * sine))[::-1]
cumulative = np.cumsum(ordered) / np.sum(ordered)
burst_fraction = (np.searchsorted(cumulative, 0.9) + 1) / samples
assert burst_fraction < 0.25

# Isotropic distribution with a colder tail and an unchanged body
tail_start, tail_temperature = 11.5, 2.0


def tail_flux(barrier):
    b = np.maximum(barrier, 0.0)
    edge = math.exp(-tail_start / Te)
    low = (Te**2 * np.exp(-b / Te)
           - edge * ((tail_start - b) * (Te - tail_temperature)
                     + Te**2 - tail_temperature**2))
    high = (tail_temperature**2 * edge
            * np.exp(-(b - tail_start) / tail_temperature))
    return np.where(b < tail_start, low, high) / Te**2


def tail_distribution(energy):
    if energy < tail_start:
        return math.exp(-energy / Te)
    return math.exp(-tail_start / Te
                    - (energy - tail_start) / tail_temperature)


for barrier in (6.0, 14.0):
    middle = max(barrier, tail_start)
    integral = quad(lambda e: (e - barrier) * tail_distribution(e),
                    middle, middle + 80, epsabs=1e-13, limit=200)[0]
    if barrier < tail_start:
        integral += quad(lambda e: (e - barrier) * tail_distribution(e),
                         barrier, tail_start)[0]
    assert abs(integral / Te**2 / float(tail_flux(barrier)) - 1) < 1e-6

tail_dc = solve_mean(0.0 * sine, tail_flux)
tail_rf = solve_mean(V * sine, tail_flux)
tail_shift = tail_dc - tail_rf

# Second harmonic of one tenth of the amplitude, over all relative phases
harmonic_shifts = []
for relative_phase in np.linspace(0, 2 * math.pi, 72, endpoint=False):
    waveform = V * (sine + 0.1 * np.sin(2 * theta + relative_phase))
    harmonic_shifts.append(dc_floating - solve_mean(waveform, maxwell_flux))

# Electron just able to cross a uniform retarding field at the voltage crest
debye_length = math.sqrt(eps0 * Te / (q * edge_density))
sheath_width = (math.sqrt(2) / 3 * debye_length
                * (2 * abs(mean_potential) / Te) ** 0.75)
crest_barrier = -(mean_potential + V)
transit_time = 2 * sheath_width / math.sqrt(2 * q * crest_barrier / m_e)
transit_error = V * (1 - math.cos(omega * transit_time))
ion_plasma_frequency = math.sqrt(q**2 * edge_density / (eps0 * ion_mass))

print(f"Electron temperature Te: {Te:.1f} V")
print(f"Sheath voltage amplitude V: {V:.1f} V; V/Te = {x_example:.1f}")
print(f"Sheath-edge density: {edge_density * 1e-6:.1e} cm^-3")
print(f"Frequency: {frequency * 1e-6:.2f} MHz; period {period * 1e9:.1f} ns")
print(f"Oxide: {oxide_thickness * 1e6:.1f} um, "
      f"relative permittivity {oxide_permittivity:.1f}")
print(f"Ion-to-electron mass ratio: {ion_mass / m_e:.0f}")
print(f"Bohm speed: {bohm_speed * 1e-3:.2f} km/s")
print(f"Electron mean speed: {mean_speed * 1e-3:.0f} km/s")
print(f"Ion current density: {ion_current * 0.1:.3f} mA/cm2")
print(f"Unretarded electron current: {electron_saturation * 0.1:.1f} mA/cm2")
print(f"Log flux ratio: {log_flux_ratio:.3f}")
print(f"I0(V/Te): {direct_average:.1f}; ln I0: {shift / Te:.4f}")
print(f"Mean floating potential without rf: {dc_floating:.2f} V")
print(f"Lowering by rf: {shift:.2f} V")
print(f"Mean floating potential with rf: {mean_potential:.2f} V")
print(f"Surface potential at crest: {mean_potential + V:.2f} V")
print(f"Mean from charging simulation: {charged_mean:.4f} V")
print(f"Formula to same digits: {mean_potential:.4f} V")
print(f"Mean with 20% ion-current modulation: {modulated_mean:.4f} V")
print(f"Cycles followed: {cycles}")
print(f"90% of electrons arrive in {100 * burst_fraction:.1f}% of the cycle")
print("Amplitude, lowering, mean, crest, small-V form, large-V form (all V):")
for amplitude in (3.0, 10.0, 30.0, 100.0):
    change = predicted_shift(amplitude)
    mean = dc_floating - change
    small = amplitude**2 / (4 * Te)
    large = amplitude - Te / 2 * math.log(2 * math.pi * amplitude / Te)
    print(f"  {amplitude:.0f}, {change:.3f}, {mean:.2f}, "
          f"{mean + amplitude:.2f}, {small:.3f}, {large:.3f}")
print(f"Formal repelling limit V/Te: {x_limit:.0f}; estimate {x_limit_estimate:.0f}")
print(f"Formal repelling limit in amplitude: {x_limit * Te:.0f} V")
print(f"Formula excess at 4 times the limit: {error_above:.2f} V")
print(f"Tail start: {tail_start:.1f} eV; "
      f"tail temperature: {tail_temperature:.1f} V")
print(f"Cold tail: dc potential {tail_dc:.2f} V, rf mean {tail_rf:.2f} V")
print(f"Cold tail: lowering {tail_shift:.2f} V, "
      f"change {tail_shift - shift:+.2f} V")
print(f"10% second harmonic: change of lowering "
      f"{min(harmonic_shifts) - shift:+.2f} to "
      f"{max(harmonic_shifts) - shift:+.2f} V")
print(f"Debye length at edge: {debye_length * 1e3:.3f} mm")
print(f"Child-law sheath width: {sheath_width * 1e3:.2f} mm")
print(f"Electron transit time: {transit_time * 1e9:.2f} ns")
print(f"Voltage change during transit starting at crest: {transit_error:.2f} V")
print(f"10% more mean ion current with rf than without: lowering changes by "
      f"{-Te * math.log(1.1):+.2f} V")
print(f"Rf to ion plasma frequency ratio: {omega / ion_plasma_frequency:.1f}")
print(f"Oxide voltage ripple, peak to peak: {ripple * 1e3:.2f} mV")
print("every check passed")
```

Printed output:

```
Electron temperature Te: 3.0 V
Sheath voltage amplitude V: 30.0 V; V/Te = 10.0
Sheath-edge density: 6.0e+09 cm^-3
Frequency: 13.56 MHz; period 73.7 ns
Oxide: 1.0 um, relative permittivity 3.9
Ion-to-electron mass ratio: 72820
Bohm speed: 2.69 km/s
Electron mean speed: 1159 km/s
Ion current density: 0.259 mA/cm2
Unretarded electron current: 27.9 mA/cm2
Log flux ratio: 4.679
I0(V/Te): 2815.7; ln I0: 7.9430
Mean floating potential without rf: -14.04 V
Lowering by rf: 23.83 V
Mean floating potential with rf: -37.87 V
Surface potential at crest: -7.87 V
Mean from charging simulation: -37.8657 V
Formula to same digits: -37.8657 V
Mean with 20% ion-current modulation: -37.8657 V
Cycles followed: 6515
90% of electrons arrive in 17.0% of the cycle
Amplitude, lowering, mean, crest, small-V form, large-V form (all V):
  3, 0.708, -14.74, -11.74, 0.750, 0.243
  10, 5.577, -19.61, -9.61, 8.333, 5.437
  30, 23.829, -37.87, -7.87, 75.000, 23.789
  100, 91.995, -106.03, -6.03, 833.333, 91.983
Formal repelling limit V/Te: 1845; estimate 1845
Formal repelling limit in amplitude: 5534 V
Formula excess at 4 times the limit: 4.54 V
Tail start: 11.5 eV; tail temperature: 2.0 V
Cold tail: dc potential -11.57 V, rf mean -36.72 V
Cold tail: lowering 25.15 V, change +1.32 V
10% second harmonic: change of lowering -2.32 to +2.51 V
Debye length at edge: 0.166 mm
Child-law sheath width: 0.88 mm
Electron transit time: 1.06 ns
Voltage change during transit starting at crest: 0.12 V
10% more mean ion current with rf than without: lowering changes by -0.29 V
Rf to ion plasma frequency ratio: 5.3
Oxide voltage ripple, peak to peak: 4.12 mV
every check passed
```
